**Distribution, slope and lifetime of the nth breakdown for independent Weibull spots**

For many independent spots with accumulated hazard χ = (t/η)^β, the nth breakdown has the distribution F_n = P(n, χ), the regularized lower incomplete gamma function. Here η is the 63% time to first breakdown, β is its Weibull slope, and n is the number of breakdowns counted as failure. The program compares this law with exact counts for unequal discrete spots and with sampled, ordered failure times. It asserts that the local slope agrees with finite differences and, for the tested n ≥ 2, falls with χ while staying between nβ and β. It also tests the low-percentile inversion, the area scaling, and the formulas for chip-to-chip variation, companion breakdowns and hardening of the first spot. For the example, with rough parameters in the regime of a HfO2/SiO2 gate stack, the output gives lives of 1.10 years to first and 68.5 years to second breakdown at a failed fraction of 10⁻⁴. If hardening of the first spot also counts as failure, with an assumed mean residual life of 100 years, the life to whichever of hardening and second breakdown comes first is 12.4 years at the same failed fraction.

## Program and output

```python
# Result under test: for many independent breakdown spots with total hazard
# chi(t) = (t/eta)**beta, the nth breakdown has F_n = P(n, chi), the regularized
# lower incomplete gamma function. On a Weibull plot, W = ln(-ln(1-F)), its
# slope falls from n*beta at low percentiles to beta at late times.
# Symbols: eta = 63% time of first breakdown, beta = first-breakdown slope,
# n = number of breakdowns that counts as failure, F = failed fraction.
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammainc, gammaincc, gammaincinv

rng = np.random.default_rng(12345)
beta = 1.2


def pmf(k, chi):
    return math.exp(-chi + k * math.log(chi) - math.lgamma(k + 1))


def count_tail(n, chi):
    return math.fsum(pmf(k, chi) for k in range(n, n + 200))


def count_head(n, chi):
    return math.fsum(pmf(k, chi) for k in range(n))


def weibit_from_counts(n, chi):
    tail = count_tail(n, chi)
    if tail < 0.5:
        return math.log(-math.log1p(-tail))
    return math.log(-math.log(count_head(n, chi)))


def slope_ratio(n, chi):
    """Derived local Weibull slope divided by beta."""
    low, high = gammainc(n, chi), gammaincc(n, chi)
    cumulative = -math.log1p(-low) if low < 0.5 else -math.log(high)
    density_times_chi = n * pmf(n, chi)
    return density_times_chi / (high * cumulative)


def at_least_n_failed(n, probabilities):
    """Exact count probability for unequal independent spots."""
    state = np.zeros(n + 1)
    state[0] = 1.0
    for p in probabilities:
        new = state * (1.0 - p)
        new[1:] += state[:-1] * p
        new[n] += state[n] * p
        state = new
    return state[n]


# --- Distribution from unequal discrete spots, with its leading correction
for number in (400, 1600):
    index = np.arange(number) + 0.5
    share = (1 + 0.5 * np.sin(2 * np.pi * index / number)) / number
    for chi in (0.05, 1.3):
        p_spot = -np.expm1(-share * chi)
        assert abs(at_least_n_failed(1, p_spot) + math.expm1(-chi)) < 1e-12
        for n in (2, 3, 4):
            deficit = gammainc(n, chi) - at_least_n_failed(n, p_spot)
            predicted = 0.5 * chi**2 * np.sum(share**2) * pmf(n - 2, chi)
            assert abs(deficit / predicted - 1) < 0.04

# --- Distribution from sampled and ordered Weibull spot times (eta = 1)
spots, trials = 300, 20000
times = (spots * rng.exponential(size=(trials, spots))) ** (1 / beta)
ordered = np.sort(np.partition(times, 3, axis=1)[:, :3], axis=1)
for n in (1, 2, 3):
    for t in (0.6, 1.0, 2.0):
        sampled = np.mean(ordered[:, n - 1] <= t)
        assert abs(sampled - gammainc(n, t**beta)) < 0.015
del times, ordered

# --- Local slope: finite difference in ln t, bounds, monotonic fall, limits
step = 1e-4
for n in (1, 2, 3, 5):
    grid = np.geomspace(1e-3, 30, 120)
    ratios = np.array([slope_ratio(n, c) for c in grid])
    for chi, ratio in zip(grid[::7], ratios[::7]):
        up = weibit_from_counts(n, chi * math.exp(beta * step))
        down = weibit_from_counts(n, chi * math.exp(-beta * step))
        assert abs((up - down) / (2 * step) - beta * ratio) < 1e-5
    if n > 1:
        assert np.all(np.diff(ratios) < 0)
        assert ratios.max() < n and ratios.min() > 1
        chi = 1e-3
        first_order = (1 - slope_ratio(n, chi) / n) / chi
        assert abs(first_order * (n + 1) - 1) < 0.01
        assert 1 < slope_ratio(n, 500.0) < 1.06
    else:
        assert np.allclose(ratios, 1, atol=1e-10)

# --- Low-percentile inversion against a root of the explicit count sum
target = 1e-4
for n in (2, 3):
    root = brentq(lambda c: count_tail(n, c) - target, 1e-6, 2, xtol=1e-14)
    lead = (math.factorial(n) * target) ** (1 / n)
    assert abs(root / (lead * (1 + lead / (n + 1))) - 1) < 3e-3
    assert abs(root / gammaincinv(n, target) - 1) < 1e-8

# --- Area scaling: add counts of two equal independent regions
def two_regions(t, n):
    chi = t**beta
    survive = sum(pmf(i, chi) * pmf(j, chi)
                  for i in range(n) for j in range(n - i))
    return 1 - survive


for n in (2, 3):
    t_one = brentq(lambda t: count_tail(n, t**beta) - 0.01, 1e-3, 5)
    t_two = brentq(lambda t: two_regions(t, n) - 0.01, 1e-3, 5)
    assert abs(math.log(t_one / t_two) * beta / math.log(2) - 1) < 1e-6

# --- Failure only when n spots share one of M equal blocks
blocks = 10
for n in (2, 3):
    chi = 1e-3
    exact = -math.expm1(blocks * math.log1p(-count_tail(n, chi / blocks)))
    leading = chi**n / (math.factorial(n) * blocks ** (n - 1))
    assert abs(exact / leading - 1) < 2e-3

# --- Example inputs: rough regime of a HfO2/SiO2 gate stack
eot_nm, eot_sigma_nm = 1.2, 0.01
test_area_um2, chip_area_cm2 = 100.0, 0.1
test_life_s, stress_v, use_v, power = 1000.0, 2.0, 1.0, 40.0
temperature_k, activation_ev = 398.15, 0.7
residual_years = 100.0
chip_area_um2 = chip_area_cm2 * 1e8
area_ratio = chip_area_um2 / test_area_um2
year = constants.Julian_year


def chip_eta_years(b=beta, m=power):
    return test_life_s * (stress_v / use_v)**m * area_ratio**(-1 / b) / year


def life_years(n, b=beta, m=power):
    return chip_eta_years(b, m) * gammaincinv(n, target) ** (1 / b)


eta = chip_eta_years()
life = {n: life_years(n) for n in (1, 2, 3)}
chi2 = gammaincinv(2, target)
chi10 = (10 / eta) ** beta
block_fraction = -math.expm1(math.log1p(-target) / blocks)
block_life = eta * (blocks * gammaincinv(2, block_fraction)) ** (1 / beta)
assert abs(block_life / life[2] / blocks ** (1 / (2 * beta)) - 1) < 0.03

# --- Neglected: chip-to-chip thickness changes the hazard of all its spots
log_sigma = power * beta * eot_sigma_nm / eot_nm
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / math.sqrt(2 * math.pi)


def mixed_fraction(n, chi):
    return float(np.sum(weights * gammainc(n, chi * np.exp(log_sigma * nodes))))


mix1 = mixed_fraction(1, gammaincinv(1, target)) / target
mix2 = mixed_fraction(2, chi2) / target
assert abs(mix1 / math.exp(log_sigma**2 / 2) - 1) < 0.01
assert abs(mix2 / math.exp(2 * log_sigma**2) - 1) < 0.03
for n in (2, 3):
    rise = math.log(mixed_fraction(n, 2e-5) / mixed_fraction(n, 1e-5))
    assert abs(rise / math.log(2) - n) < 1e-3

# --- Neglected: each spot promptly makes a companion with probability q
def paired_fraction(chi, q):
    return gammainc(2, chi) + q * chi * math.exp(-chi)


events = rng.poisson(0.9, 400000)
total = events + rng.binomial(events, 0.3)
assert abs(np.mean(total >= 2) - paired_fraction(0.9, 0.3)) < 0.004
q_double = chi2 / 2
assert abs(paired_fraction(chi2, q_double) / target - 2) < 0.03
rise = math.log(paired_fraction(2e-6, 0.01) / paired_fraction(1e-6, 0.01))
assert abs(rise / math.log(2) - 1) < 1e-3
q_example = 0.01
chi_pair = brentq(lambda c: paired_fraction(c, q_example) - target,
                  1e-7, 1, xtol=1e-14)
pair_life = eta * chi_pair ** (1 / beta)

# --- Neglected: the first spot hardens after an exponential residual life
def hardening_fraction(chi, time_ratio):
    integral = quad(lambda v: -math.expm1(-time_ratio * (1 - v**(1 / beta))),
                    0, 1, epsabs=0, epsrel=1e-9)[0]
    return chi * math.exp(-chi) * integral


def combined_fraction(t):
    chi = (t / eta) ** beta
    return gammainc(2, chi) + hardening_fraction(chi, t / residual_years)


sample = 400000
chi_first = rng.exponential(size=sample)
chi_second = chi_first + rng.exponential(size=sample)
t_first, t_second = chi_first**(1 / beta), chi_second**(1 / beta)
t_end, tau = 0.8, 1.1
t_fail = np.minimum(t_second, t_first + tau * rng.exponential(size=sample))
formula = gammainc(2, t_end**beta) + hardening_fraction(t_end**beta, t_end / tau)
assert abs(np.mean(t_fail <= t_end) - formula) < 0.004
chi_year = (1 / eta) ** beta
small = chi_year / (residual_years * (1 + beta))
assert abs(hardening_fraction(chi_year, 1 / residual_years) / small - 1) < 0.01
rise = math.log(combined_fraction(0.02) / combined_fraction(0.01))
assert abs(rise / math.log(2) - (1 + beta)) < 0.005
combined_life = brentq(lambda t: combined_fraction(t) - target, 0.01, 100)
tau_needed = chi2 * life[2] / ((1 + beta) * target)
assert abs(hardening_fraction(chi2, life[2] / tau_needed) / target - 1) < 0.03

spot_area_nm2 = 1.0
spot_number = chip_area_um2 * 1e6 / spot_area_nm2
k_ev = constants.k / constants.e
heat_factor = math.exp(activation_ev / k_ev
                       * (1 / temperature_k - 1 / (temperature_k + 10)))

print(f"First-breakdown Weibull slope beta: {beta:.2f}")
print(f"Equivalent oxide thickness: {eot_nm:.2f} nm")
print(f"Use voltage / thickness: {use_v / eot_nm * 10:.2f} MV/cm")
print(f"Stress voltage / thickness: {stress_v / eot_nm * 10:.2f} MV/cm")
print(f"Test capacitor area: {test_area_um2:.0f} um2")
print(f"Test 63% life at stress: {test_life_s:.0f} s")
print(f"Stress voltage, use voltage: {stress_v:.1f} V, {use_v:.1f} V")
print(f"Voltage power: {power:.0f}")
print(f"Voltage acceleration factor: {(stress_v / use_v)**power:.4e}")
print(f"Temperature: {temperature_k:.2f} K")
print(f"Chip gate area: {chip_area_cm2:.2f} cm2")
print(f"Chip/test area ratio: {area_ratio:.1e}")
print(f"Life reduction by area: {area_ratio**(1 / beta):.4e}")
print(f"Chip eta at use voltage: {eta:.1f} years")
print(f"Target failed fraction: {target:.1e}")
for n in (1, 2, 3):
    print(f"n={n}: chi at target {gammaincinv(n, target):.5e}")
    print(f"n={n}: life at target {life[n]:.3f} years")
for n in (2, 3):
    approx = ((math.factorial(n) * target)**(1 / n) / target)**(1 / beta)
    print(f"n={n}: life gain exact {life[n] / life[1]:.2f}, leading {approx:.2f}")
print(f"First-breakdown life at target: {life[1] * year:.4e} s")
print(f"Second-breakdown life at target: {life[2] * year:.4e} s")
for fraction in (1 - math.exp(-1), 1e-2, 1e-4, 1e-6):
    s2, s3 = (beta * slope_ratio(n, gammaincinv(n, fraction)) for n in (2, 3))
    print(f"Slope at F={fraction:.3e}: n=2 {s2:.4f}, n=3 {s3:.4f}")
print(f"Limiting slopes: n=2 {2 * beta:.2f}, n=3 {3 * beta:.2f}")
print(f"chi at 10 years: {chi10:.4e}")
for n in (1, 2, 3):
    print(f"F_{n} at 10 years: {gammainc(n, chi10):.4e}")
print(f"Blocks M: {blocks}; two-in-one-block life: {block_life:.1f} years")
print(f"Spots of {spot_area_nm2:.0f} nm2 on chip: {spot_number:.1e}")
print(f"Relative finite-number error of F_2: {1 / spot_number:.1e}")
print(f"Thickness standard deviation: {eot_sigma_nm:.3f} nm")
print(f"Resulting deviation of ln(chi): {log_sigma:.3f}")
print(f"Thickness factor on F_1, F_2: {mix1:.3f}, {mix2:.3f}")
print(f"Companion probability doubling F_2: {q_double:.5f}")
print(f"Second life with q={q_example:.2f}: {pair_life:.2f} years")
print(f"Assumed residual life of a spot: {residual_years:.0f} years")
print(f"F at 10 years with hardening: {combined_fraction(10):.4e}")
print(f"Life at target with hardening: {combined_life:.2f} years")
print(f"Residual life making hardening equal F_2: {tau_needed:.0f} years")
print(f"beta=1.10: lives n=1,2: {life_years(1, 1.1):.3f}, "
      f"{life_years(2, 1.1):.2f} years")
print(f"Life factor, voltage power lower by 1: "
      f"{life_years(2, beta, power - 1) / life[2]:.3f}")
print(f"Assumed activation energy: {activation_ev:.2f} eV")
print(f"Life divided by, for 10 K hotter: {heat_factor:.3f}")
print("PASS")
```

Running it gives:

```
First-breakdown Weibull slope beta: 1.20
Equivalent oxide thickness: 1.20 nm
Use voltage / thickness: 8.33 MV/cm
Stress voltage / thickness: 16.67 MV/cm
Test capacitor area: 100 um2
Test 63% life at stress: 1000 s
Stress voltage, use voltage: 2.0 V, 1.0 V
Voltage power: 40
Voltage acceleration factor: 1.0995e+12
Temperature: 398.15 K
Chip gate area: 0.10 cm2
Chip/test area ratio: 1.0e+05
Life reduction by area: 1.4678e+04
Chip eta at use voltage: 2373.7 years
Target failed fraction: 1.0e-04
n=1: chi at target 1.00005e-04
n=1: life at target 1.102 years
n=2: chi at target 1.42092e-02
n=2: life at target 68.534 years
n=3: chi at target 8.61761e-02
n=3: life at target 307.788 years
n=2: life gain exact 62.20, leading 61.96
n=3: life gain exact 279.34, leading 274.39
First-breakdown life at target: 3.4771e+07 s
Second-breakdown life at target: 2.1628e+09 s
Slope at F=6.321e-01: n=2 1.7568, n=3 2.1695
Slope at F=1.000e-02: n=2 2.2942, n=3 3.2326
Slope at F=1.000e-04: n=2 2.3888, n=3 3.5230
Slope at F=1.000e-06: n=2 2.3989, n=3 3.5836
Limiting slopes: n=2 2.40, n=3 3.60
chi at 10 years: 1.4109e-03
F_1 at 10 years: 1.4099e-03
F_2 at 10 years: 9.9433e-07
F_3 at 10 years: 4.6757e-10
Blocks M: 10; two-in-one-block life: 178.4 years
Spots of 1 nm2 on chip: 1.0e+13
Relative finite-number error of F_2: 1.0e-13
Thickness standard deviation: 0.010 nm
Resulting deviation of ln(chi): 0.400
Thickness factor on F_1, F_2: 1.083, 1.371
Companion probability doubling F_2: 0.00710
Second life with q=0.01: 39.61 years
Assumed residual life of a spot: 100 years
F at 10 years with hardening: 6.3080e-05
Life at target with hardening: 12.37 years
Residual life making hardening equal F_2: 4426 years
beta=1.10: lives n=1,2: 0.229, 20.76 years
Life factor, voltage power lower by 1: 0.500
Assumed activation energy: 0.70 eV
Life divided by, for 10 K hotter: 1.649
PASS
```
